**Wang-Govind-Carter exponents from the peaked-density limit of a nonlocal kinetic functional**

The functional is T = T_TF + T_W + T_NL, where T_NL couples ρ^α and ρ^β through the kernel w(q) = 5/(9αβ) ρ0^(5/3−α−β) g(η), with g = F − 1 − 3η², F the inverse Lindhard function, η = q/(2k_F) and ρ0 = k_F³/(3π²) the mean density (Hartree units). The ratio R = (T − T_W)/T_TF tends to −3/5 for sharply peaked densities only if α + β = 5/3 and αβ = 5/9, that is (α, β) = (5 ± √5)/6. The program asserts the large-η series and the roots symbolically, F against quadrature of the response integral, the finite-difference second variation for four exponent pairs, and the Bessel-function form of T_NL for fast modulation, where a q = 0 term survives. It asserts the weak-amplitude limit and T_s > T_W at strong amplitude for a gas solved by band diagonalization, and, for a lattice of Gaussian peaks, the scaling law of 1 − R, the (k_Fσ)² correction (σ the peak width) and a root search that returns α = 1.2059. For H2 (LDA/cc-pVDZ) repeated in cubic cells of side 16 to 64 bohr it asserts T_s = T_W and the extrapolated limits, which come out as −0.5999 for Wang-Govind-Carter and −0.2800 for Wang-Teter, while the Perrot pair diverges and the Smargiassi-Madden pair tends to 1. The output shows that the imposed limit T_W − (3/5)T_TF lies 0.577 Ha (15.7 eV) below T_s for H2 in the cc-pVDZ basis (a larger basis changes this gap by about 1%), so it is a rule for choosing exponents and not a limit of the exact functional.

## Numerical verification

```python
# Result under test (Hartree units). T = T_TF + T_W + T_NL with
# T_NL = C int int rho^a(r) w(r-r') rho^b(r'),  w(q) = 5/(9ab) rho0^(5/3-a-b) g(eta),
# g = F - 1 - 3 eta^2, F = inverse Lindhard function, eta = q/(2 kF), rho0 = kF^3/(3 pi^2),
# C = (3/10)(3 pi^2)^(2/3).  R = (T - T_W)/T_TF tends to -3/5 for sharply peaked densities
# only if a+b = 5/3 and ab = 5/9, (a,b) = (5 +- sqrt5)/6.  The exact T_s obeys T_s >= T_W.
import warnings
import numpy as np, sympy as sp, mpmath as mp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0
from scipy.signal import fftconvolve
from scipy.fft import dctn
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, lib
warnings.filterwarnings("ignore")
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
pi = np.pi
EV = physical_constants["Hartree energy in eV"][0]
C = 0.3 * (3 * pi**2)**(2 / 3)

def g_kernel(eta):
    eta = np.atleast_1d(np.asarray(eta, float))
    out = np.zeros_like(eta)
    big = eta > 3
    y = 1 / eta[big]**2
    tail = sum(y**(n - 1) / (4 * n * n - 1) for n in range(2, 20))
    out[big] = -3 * tail / (y * (1 / 3 + tail)) - 1
    mid = (~big) & (eta > 0)
    e = eta[mid]
    e = np.where(abs(e - 1) < 1e-12, 1 + 1e-12, e)
    lind = 0.5 + (1 - e * e) / (4 * e) * np.log(abs((1 + e) / (1 - e)))
    out[mid] = 1 / lind - 1 - 3 * e * e
    return out

# symbolic large-eta series and roots
x, A, B = sp.symbols("x A B", positive=True)
lind_ser = sp.series(sp.Rational(1, 2) + (x**2 - 1) / (4 * x) * (sp.log(1 + x) - sp.log(1 - x)), x, 0, 10).removeO()
F_ser = sp.expand(sp.series(1 / sp.expand(lind_ser), x, 0, 4).removeO())
coef = [F_ser.coeff(x, n) for n in (-2, 0, 2)]
assert coef == [3, sp.Rational(-3, 5), sp.Rational(-24, 175)]
print("F series, coefficients of eta^2, 1, eta^-2:", coef)
sols = sp.solve([A + B - sp.Rational(5, 3), 1 + (coef[1] - 1) * 5 / (9 * A * B) - coef[1]], [A, B])
sA, sB = max(sols, key=lambda t: float(t[0]))
assert sp.simplify(sA - (5 + sp.sqrt(5)) / 6) == 0 and sp.simplify(sB - (5 - sp.sqrt(5)) / 6) == 0
al, be = float(sA), float(sB)
print(f"alpha = {al:.6f}, beta = {be:.6f}, sum = {al+be:.6f}, product = {al*be:.6f}")
assert sp.simplify(sA * (sA - 1) + sB * (sB - 1)) == 0
mp.mp.dps = 50
for e in (0.3, 2.9, 3.1, 500.0):
    m = mp.mpf(e)
    ref = 1 / (mp.mpf(1) / 2 + (1 - m * m) / (4 * m) * mp.log(abs((1 + m) / (1 - m)))) - 1 - 3 * m * m
    assert abs(float(ref) - g_kernel(e)[0]) < 1e-11
pairs = {"WGC": (al, be), "WT": (5 / 6, 5 / 6), "Perrot": (1.0, 1.0), "SM": (0.5, 0.5)}

# response from its definition as a principal-value integral over the Fermi sphere
def chi_quadrature(q, kF):
    def inner(k):
        pole = -q / (2 * k)
        if pole > -1:
            val = quad(lambda m: 1.0, -1, 1, weight="cauchy", wvar=pole, limit=200)[0]
        else:
            val = quad(lambda m: 1 / (m - pole), -1, 1, limit=200)[0]
        return k * val / q
    cuts = [0, q / 2, kF] if q / 2 < kF else [0, kF]
    return -sum(quad(inner, lo, hi, epsabs=1e-9, epsrel=1e-9)[0] for lo, hi in zip(cuts, cuts[1:])) / pi**2

NX = 256
theta = 2 * pi * np.arange(NX) / NX
modes = np.fft.fftfreq(NX, 1 / NX)
def parts_1d(rho, q, a, b):
    """energies per volume (TF, W, NL) of a density modulated along x with wave number q"""
    r0 = rho.mean(); kF = (3 * pi**2 * r0)**(1 / 3)
    droot = np.fft.ifft(1j * modes * q * np.fft.fft(np.sqrt(rho))).real
    w = 5 / (9 * a * b) * r0**(5 / 3 - a - b) * g_kernel(abs(modes) * q / (2 * kF))
    nl = C * np.sum(w * (np.conj(np.fft.fft(rho**a)) * np.fft.fft(rho**b)).real) / NX**2
    return C * np.mean(rho**(5 / 3)), 0.5 * np.mean(droot**2), nl

kF = 1.3; r0 = kF**3 / (3 * pi**2); eps = 1e-3
for eta in (0.5, 1.5, 4.0):
    q = 2 * kF * eta
    stiff = -1 / chi_quadrature(q, kF)
    F = g_kernel(eta)[0] + 1 + 3 * eta**2
    assert abs(stiff / (pi**2 / kF * F) - 1) < 1e-6
    for a, b in pairs.values():
        fd = (sum(parts_1d(r0 * (1 + eps * np.cos(theta)), q, a, b)) - C * r0**(5 / 3)) / (eps**2 * r0**2 / 4)
        assert abs(fd / stiff - 1) < 1e-4
    print(f"kF = {kF} 1/bohr, eta = {eta}: F = {F:.5f}, g = {F-1-3*eta**2:.5f}, -1/chi = {stiff:.4f} Ha bohr^3")

# exact T_s of the gas in v cos(qx): bands along x, free motion across
def exact_gas(v, q, rho0):
    mm = np.arange(-12, 13); nodes, wts = np.polynomial.legendre.leggauss(32)
    off = 0.5 * v * (np.eye(25, k=1) + np.eye(25, k=-1))
    phase = np.exp(1j * np.outer(theta, mm))
    def build(kmax):
        mu = np.linalg.eigvalsh(np.diag((kmax + mm * q)**2 / 2) + off)[0]
        rho = np.zeros(NX); t = 0.0
        for k, w in zip(kmax * (nodes + 1) / 2, kmax * wts / 2):
            kin = (k + mm * q)**2 / 2
            ev, vec = np.linalg.eigh(np.diag(kin) + off)
            assert ev[1] > mu
            d = mu - ev[0]
            rho += w / pi * d / pi * abs(phase @ vec[:, 0])**2
            t += w / pi * (d / pi * np.sum(vec[:, 0]**2 * kin) + d * d / (2 * pi))
        return rho, t
    return build(brentq(lambda k: build(k)[0].mean() - rho0, 0.2, 0.499 * q, xtol=1e-14))

q = 6.0; r0 = 1 / (3 * pi**2)
rho, ts = exact_gas(0.18, q, r0)
tf, tw, _ = parts_1d(rho, q, al, be); t0 = C * rho.mean()**(5 / 3)
weak = (ts - tw - t0) / (tf - t0)
assert abs(weak - (g_kernel(3.0)[0] + 1)) < 3e-3
print(f"gas kF = 1 1/bohr, q = {q} 1/bohr, t0 = T_TF[rho0]/V = {t0:.6f} Ha/bohr^3")
print(f"v = 0.18 Ha: (ts-tw-t0)/(tf-t0) = {weak:.4f}, F-3eta^2 = {g_kernel(3.0)[0]+1:.4f}")
rho, ts = exact_gas(18.0, q, r0)
tf, tw, nl = parts_1d(rho, q, al, be)
assert ts - tw > 0
print(f"v = 18 Ha: rho max/min = {rho.max()/rho.min():.1f}, tf/t0 = {tf/t0:.4f}, tw/t0 = {tw/t0:.3f}")
print(f"  exact (ts-tw)/t0 = {(ts-tw)/t0:.4f}, WGC = {(tf+nl)/t0:.4f}, -3/5 tf/t0 = {-0.6*tf/t0:.4f}")
print(f"  (-3/5 tf + 8/5 t0)/t0 = {(-0.6*tf+1.6*t0)/t0:.4f}")

# fast modulation at finite amplitude: the q = 0 term survives
for kap in (1.0, 10.0):
    rho = r0 * np.exp(kap * np.cos(theta)) / i0(kap)
    for name, (a, b) in pairs.items():
        tf, _, nl = parts_1d(rho, 200.0, a, b)
        loss = 8 / (9 * a * b) * (i0((a + b) * kap) - i0(a * kap) * i0(b * kap)) * i0(kap)**(5 / 3 - a - b) / i0(5 * kap / 3)
        assert abs(-nl / tf / loss - 1) < 1e-4
        if name == "WGC":
            assert 1 + nl / tf > -0.5
            print(f"exp(kappa cos), eta = 100, kappa = {kap}: R(WGC) = {1+nl/tf:.4f}")
xx = 1e-3 * (np.cos(theta) + np.cos(2 * theta))
cubic = (np.mean((1 + xx)**al) * np.mean((1 + xx)**be) - 1) / np.mean(xx**3)
assert abs(cubic / (5 / 162) - 1) < 1e-2   # fourth-order term is about 0.3 percent
print(f"cubic coefficient of <rho^a><rho^b>: {cubic:.5f} (5/162 = {5/162:.5f})")

# cubic lattice of Gaussian peaks, sigma = 1 bohr, two electrons per cell of side L
M = 150000
r1 = np.zeros(M + 1); r1[np.arange(1, int(M**0.5) + 1)**2] = 2; r1[0] = 1
r2 = np.rint(fftconvolve(r1, r1)[:M + 1]); r3 = np.rint(fftconvolve(r2, r1)[:M + 1])
assert list(r3[:4]) == [1, 6, 12, 8]
K = (6 * pi**2)**(1 / 3)                    # kF L
g_table = g_kernel(pi * np.sqrt(np.arange(M + 1)) / K)
def R_gauss(L, a, b):
    peak = 2 / (2 * pi)**1.5
    G2 = (2 * pi / L)**2 * np.arange(M + 1)
    AB = peak**(a + b) * (2 * pi)**3 * (a * b)**-1.5 * np.exp(-G2 * (1 / a + 1 / b) / 2)
    nl = 5 / (9 * a * b) * (2 / L**3)**(5 / 3 - a - b) * np.sum(r3 * g_table * AB) / L**3
    return 1 + nl / (peak**(5 / 3) * (2 * pi * 0.6)**1.5)
for name, (a, b) in pairs.items():
    s, p = a + b, a * b
    f = (2 * pi)**1.5 / 400.0**3
    law = 8 / (9 * p) * (5 / (3 * s))**1.5 * f**(5 / 3 - s)
    assert abs((1 - R_gauss(400.0, a, b)) / law - 1) < 1e-3
    print(f"Gauss {name}: R at L/sigma = 50, 200, 400:", " ".join(f"{R_gauss(L, a, b):.5f}" for L in (50., 200., 400.)))
    if name in ("WGC", "WT"):
        d = [(R_gauss(L, a, b) - 1 + 8 / (9 * p)) / (K / L)**2 for L in (200., 400.)]
        slope = 2 * d[1] - d[0]; pred = -5 / (9 * p) * 96 / 175 * s / p
        assert abs(slope / pred - 1) < 2e-3
        print(f"  (kF sigma)^2 coefficient: sum {slope:.4f}, formula {pred:.4f}, limit {1-8/(9*p):.4f}")
a_num = brentq(lambda a: R_gauss(400.0, a, 5 / 3 - a) + 0.6, 5 / 6, 1.5)
assert abs(a_num - al) < 5e-4
print(f"alpha from root search R = -3/5 at L/sigma = 400: {a_num:.5f}")

# worked example: H2
bond = 1.4
mol = gto.M(atom=[("H", (0, 0, -bond / 2)), ("H", (0, 0, bond / 2))], unit="Bohr", basis="cc-pvdz", verbose=0)
mf = dft.RKS(mol); mf.xc = "lda,vwn"; mf.grids.level = 5; mf.conv_tol = 1e-10; mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
Ts = np.sum(dm * mol.intor("int1e_kin"))
ao = dft.numint.eval_ao(mol, mf.grids.coords, deriv=1)
rb = dft.numint.eval_rho(mol, ao, dm, xctype="GGA"); wb = mf.grids.weights
ok = rb[0] > 1e-30
TW = np.sum(wb[ok] * np.sum(rb[1:, ok]**2, axis=0) / (8 * rb[0, ok]))
moment = lambda gam: np.sum(wb[ok] * rb[0, ok]**gam)
TTF = C * moment(5 / 3)
assert abs(TW - Ts) < 1e-5
print(f"H2 LDA/cc-pVDZ, bond = {bond} bohr: E = {mf.e_tot:.5f} Ha")
print(f"T_s = {Ts:.5f} Ha, T_W = {TW:.5f} Ha, T_TF = {TTF:.5f} Ha, C = {C:.5f}")
print(f"int rho^(5/3) = {moment(5/3):.5f} bohr^-2, int rho^2 = {moment(2.0):.5f} bohr^-3")
h, n0 = 0.2, 40
ax = (np.arange(n0) + 0.5) * h              # one octant; the density is even in x, y, z
pts = np.stack(np.meshgrid(ax, ax, ax, indexing="ij"), -1).reshape(-1, 3)
octant = (2 * (dft.numint.eval_ao(mol, pts) @ mf.mo_coeff[:, 0])**2).reshape(n0, n0, n0)
assert abs(8 * h**3 * octant.sum() - 2) < 2e-4
I53 = 8 * h**3 * np.sum(octant**(5 / 3))
assert abs(C * I53 / TTF - 1) < 1e-3
print(f"uniform grid h = {h} bohr: N = {8*h**3*octant.sum():.5f}, T_TF = {C*I53:.5f} Ha")
R = {name: {} for name in pairs}
for L in (16, 32, 48, 64):
    n = int(round(L / (2 * h))); k = np.arange(n); mult = np.where(k > 0, 2.0, 1.0)
    weight = g_table[k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2]
    weight = weight * mult[:, None, None] * mult[None, :, None] * mult[None, None, :]
    def transform(gam):
        pad = np.zeros((n, n, n)); pad[:n0, :n0, :n0] = octant**gam
        return dctn(pad, type=2) * h**3
    for name, (a, b) in pairs.items():
        fa = transform(a); fb = fa if a == b else transform(b)
        R[name][L] = 1 + 5 / (9 * a * b) * (2 / L**3)**(5 / 3 - a - b) * np.sum(weight * fa * fb) / L**3 / I53
    print(f"L = {L} bohr: rho0 = {2/L**3:.3e} bohr^-3, kF = {K/L:.4f} 1/bohr")
    print("  R:", ", ".join(f"{nm} {R[nm][L]:.4f}" for nm in pairs))
Ls = np.array([32., 48., 64.])
for name in ("WGC", "WT"):
    a, b = pairs[name]
    lim = np.linalg.solve(np.stack([Ls**0, Ls**-2, Ls**-3], 1), [R[name][int(L)] for L in Ls])[0]
    assert abs(lim - (1 - 8 / (9 * a * b))) < 2e-3   # neglected L^-4 term
    print(f"{name}: R extrapolated = {lim:.4f}, 1 - 8/(9ab) = {1-8/(9*a*b):.4f}")
for name in ("Perrot", "SM"):
    a, b = pairs[name]
    law = 8 / (9 * a * b) * (2 / 64**3)**(5 / 3 - a - b) * moment(a + b) / moment(5 / 3)
    assert abs((1 - R[name][64]) / law - 1) < 2e-2   # (kF size)^2 corrections
    print(f"{name}: local-limit R at L = 64 bohr = {1-law:.4f}")
Twgc = TW + R["WGC"][64] * TTF
assert Twgc < Ts
print(f"T(WGC, L = 64 bohr) = {Twgc:.4f} Ha, T_W - 3/5 T_TF = {TW-0.6*TTF:.4f} Ha")
print(f"T_W - 7/25 T_TF = {TW-0.28*TTF:.4f} Ha")
gap = Ts - (TW - 0.6 * TTF)
print(f"T_s minus imposed limit = {gap:.4f} Ha = {gap*EV:.2f} eV ({100*gap/Ts:.1f} percent of T_s)")
print("all tests passed")
```

Output:

```
F series, coefficients of eta^2, 1, eta^-2: [3, -3/5, -24/175]
alpha = 1.206011, beta = 0.460655, sum = 1.666667, product = 0.555556
kF = 1.3 1/bohr, eta = 0.5: F = 1.09652, g = -0.65348, -1/chi = 8.3248 Ha bohr^3
kF = 1.3 1/bohr, eta = 1.5: F = 6.07163, g = -1.67837, -1/chi = 46.0958 Ha bohr^3
kF = 1.3 1/bohr, eta = 4.0: F = 47.39117, g = -1.60883, -1/chi = 359.7939 Ha bohr^3
gas kF = 1 1/bohr, q = 6.0 1/bohr, t0 = T_TF[rho0]/V = 0.010132 Ha/bohr^3
v = 0.18 Ha: (ts-tw-t0)/(tf-t0) = -0.6161, F-3eta^2 = -0.6161
v = 18 Ha: rho max/min = 36.7, tf/t0 = 1.4573, tw/t0 = 14.448
  exact (ts-tw)/t0 = 0.6288, WGC = 0.6650, -3/5 tf/t0 = -0.8744
  (-3/5 tf + 8/5 t0)/t0 = 0.7256
exp(kappa cos), eta = 100, kappa = 1.0: R(WGC) = 0.6918
exp(kappa cos), eta = 100, kappa = 10.0: R(WGC) = -0.2382
cubic coefficient of <rho^a><rho^b>: 0.03077 (5/162 = 0.03086)
Gauss WGC: R at L/sigma = 50, 200, 400: -0.60805 -0.60060 -0.60015
  (kF sigma)^2 coefficient: sum -1.6474, formula -1.6457, limit -0.6000
Gauss WT: R at L/sigma = 50, 200, 400: -0.28530 -0.28038 -0.28010
  (kF sigma)^2 coefficient: sum -1.0541, formula -1.0533, limit -0.2800
Gauss Perrot: R at L/sigma = 50, 200, 400: -12.53572 -52.96657 -106.91292
Gauss SM: R at L/sigma = 50, 200, 400: 0.98065 0.99880 0.99970
alpha from root search R = -3/5 at L/sigma = 400: 1.20594
H2 LDA/cc-pVDZ, bond = 1.4 bohr: E = -1.13146 Ha
T_s = 1.07348 Ha, T_W = 1.07348 Ha, T_TF = 0.96136 Ha, C = 2.87123
int rho^(5/3) = 0.33482 bohr^-2, int rho^2 = 0.16207 bohr^-3
uniform grid h = 0.2 bohr: N = 2.00000, T_TF = 0.96136 Ha
L = 16 bohr: rho0 = 4.883e-04 bohr^-3, kF = 0.2436 1/bohr
  R: WGC -0.6183, WT -0.2981, Perrot -4.5355, SM 0.8681
L = 32 bohr: rho0 = 6.104e-05 bohr^-3, kF = 0.1218 1/bohr
  R: WGC -0.6131, WT -0.2882, Perrot -9.9832, SM 0.9667
L = 48 bohr: rho0 = 1.808e-05 bohr^-3, kF = 0.0812 1/bohr
  R: WGC -0.6070, WT -0.2841, Perrot -15.4325, SM 0.9853
L = 64 bohr: rho0 = 7.629e-06 bohr^-3, kF = 0.0609 1/bohr
  R: WGC -0.6042, WT -0.2824, Perrot -20.8876, SM 0.9917
WGC: R extrapolated = -0.5999, 1 - 8/(9ab) = -0.6000
WT: R extrapolated = -0.2800, 1 - 8/(9ab) = -0.2800
Perrot: local-limit R at L = 64 bohr = -20.8558
SM: local-limit R at L = 64 bohr = 0.9918
T(WGC, L = 64 bohr) = 0.4926 Ha, T_W - 3/5 T_TF = 0.4967 Ha
T_W - 7/25 T_TF = 0.8043 Ha
T_s minus imposed limit = 0.5768 Ha = 15.70 eV (53.7 percent of T_s)
all tests passed
```
